# Elastic Energy of an Edge Dislocation in a Flat Isotropic Sheet: verification in Python

```python
"""
Elastic energy of an edge dislocation in a flat isotropic sheet.
Result under test: E = Y b^2/(8 pi) ln(R/a) in the annulus a < r < R.
Y: two-dimensional Young modulus, nu: Poisson ratio, b: Burgers vector
(along x), a: core radius, R: outer radius, D = Y b/(4 pi): stress strength.
With traction-free rims: E = Y b^2/(8 pi) [ln(R/a) - (R^2-a^2)/(R^2+a^2)].
The tests use Y = b = 1 unless stated; the example uses nm, eV, N/m and K.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j0, j1

pi = np.pi

# ---------- displacement field against the Airy stress (symbolic) ----------
x, y, nu = sp.symbols("x y nu", real=True)
r2 = x**2 + y**2
ux = (sp.atan2(y, x) + (1 + nu) / 2 * x * y / r2) / (2 * sp.pi)
uy = -((1 - nu) / 4 * sp.log(r2) + (1 + nu) / 4 * (x**2 - y**2) / r2) / (2 * sp.pi)
grad = [sp.diff(ux, x), sp.diff(ux, y), sp.diff(uy, x), sp.diff(uy, y)]
exx, eyy, exy = grad[0], grad[3], (grad[1] + grad[2]) / 2
hooke = [(exx + nu * eyy) / (1 - nu**2), (eyy + nu * exx) / (1 - nu**2),
         exy / (1 + nu)]
chi = -y * sp.log(r2) / 2 / (4 * sp.pi)
airy = [sp.diff(chi, y, 2), sp.diff(chi, x, 2), -sp.diff(chi, x, y)]
for from_displacement, from_airy in zip(hooke, airy):
    assert sp.simplify(from_displacement - from_airy) == 0
laplacian = sp.diff(chi, x, 2) + sp.diff(chi, y, 2)
assert sp.simplify(sp.diff(laplacian, x, 2) + sp.diff(laplacian, y, 2)) == 0

grad_f = sp.lambdify((x, y, nu), grad, "numpy")
stress_f = sp.lambdify((x, y), airy, "numpy")

# Burgers vector from displacement gradients on an off-centre ellipse
t = 2 * pi * np.arange(800) / 800
gxx, gxy, gyx, gyy = grad_f(0.3 + 2 * np.cos(t), 1.1 * np.sin(t), 0.25)
dx, dy = -2 * np.sin(t), 1.1 * np.cos(t)
burgers = np.array([np.mean(gxx * dx + gxy * dy),
                    np.mean(gyx * dx + gyy * dy)]) * 2 * pi
assert np.allclose(burgers, [1, 0], atol=1e-9)

# ---------- energy by quadrature over the annulus ----------
a_test, R_test = 0.7, 9.0
nodes, weights = np.polynomial.legendre.leggauss(50)
span = np.log(R_test / a_test)
radii = a_test * np.exp(span * (nodes + 1) / 2)
area_w = weights * span / 2 * radii**2
ang = 2 * pi * np.arange(64) / 64 + 0.01
rr, tt = np.meshgrid(radii, ang, indexing="ij")


def annulus_integral(density):
    return np.sum(area_w[:, None] * density) * 2 * pi / len(ang)


formula = span / (8 * pi)
annulus_energies = []
for nu_t in (-0.3, 0.25, 0.6):
    g = grad_f(rr * np.cos(tt), rr * np.sin(tt), nu_t)
    shear = (g[1] + g[2]) / 2
    density = (g[0]**2 + g[3]**2 + 2 * nu_t * g[0] * g[3]
               + 2 * (1 - nu_t) * shear**2) / (2 * (1 - nu_t**2))
    annulus_energies.append(annulus_integral(density))
assert np.allclose(annulus_energies, formula, rtol=1e-10)


# Work of the rim tractions, with the displacement cut at angle zero
def rim_work(radius, nu_t=0.25):
    th = pi * (nodes + 1)
    c, s = np.cos(th), np.sin(th)
    sxx, syy, sxy = stress_f(radius * c, radius * s)
    u1 = (th + (1 + nu_t) / 4 * np.sin(2 * th)) / (2 * pi)
    u2 = -((1 - nu_t) / 2 * np.log(radius)
           + (1 + nu_t) / 4 * np.cos(2 * th)) / (2 * pi)
    work = (sxx * c + sxy * s) * u1 + (sxy * c + syy * s) * u2
    return 0.5 * radius * pi * np.sum(weights * work)


assert abs(rim_work(R_test) - rim_work(a_test)) < 1e-10
assert abs(rim_work(R_test)) > 1e-4
cut_work = 0.5 * quad(lambda s: stress_f(s, 0.0)[2], a_test, R_test)[0]
assert abs(cut_work - annulus_energies[1]) < 1e-10

# Traction-free rims: solve for the two added terms, integrate the energy
D1 = 1 / (4 * pi)
rims = np.array([a_test, R_test])
A, B = np.linalg.solve(np.column_stack([2 * rims, -2 / rims**3]), D1 / rims)
ratio_free = (R_test**2 - a_test**2) / (R_test**2 + a_test**2)
assert np.isclose(A, D1 / (2 * (R_test**2 + a_test**2)))
assert np.isclose(B, -D1 * (a_test * R_test)**2 / (2 * (R_test**2 + a_test**2)))
radial = -D1 / rr + 2 * A * rr - 2 * B / rr**3
hoop = -D1 / rr + 6 * A * rr + 2 * B / rr**3
for nu_t in (-0.3, 0.25, 0.6):
    s_r, s_t, s_rt = radial * np.sin(tt), hoop * np.sin(tt), -radial * np.cos(tt)
    density = (s_r**2 + s_t**2 - 2 * nu_t * s_r * s_t
               + 2 * (1 + nu_t) * s_rt**2) / 2
    free_energy = annulus_integral(density)
    assert np.isclose(free_energy, (span - ratio_free) / (8 * pi), rtol=1e-9)

# ---------- relaxed spring lattice: no continuum field is put in ----------
# Triangular lattice, spring constant 1, spacing 1, Burgers vector 1.
bond_angles = np.array([0, pi / 3, 2 * pi / 3])
nx, ny = np.cos(bond_angles), np.sin(bond_angles)
cell = np.sqrt(3) / 2
C11, C22 = np.sum(nx**4) / cell, np.sum(ny**4) / cell
C12 = np.sum(nx**2 * ny**2) / cell
assert np.isclose(C11, C22) and np.isclose(C11 - C12, 2 * C12)  # isotropy
Y_lattice = C11 - C12**2 / C11
nu_lattice = C12 / C11


def lattice_energy(radius):
    m = int(2 * radius) + 4
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1), indexing="ij")
    px, py = i + j / 2, cell * (j - 0.5)
    inside = px**2 + py**2 < radius**2
    index = -np.ones(i.shape, dtype=int)
    count = int(inside.sum())
    index[inside] = np.arange(count)
    si, sj = np.where(inside)
    rows, cols, vals, offsets = [], [], [], []
    start = 0
    for k, (di, dj) in enumerate([(1, 0), (0, 1), (-1, 1)]):
        first, second = index[si, sj], index[si + di, sj + dj]
        ok = second >= 0
        first, second = first[ok], second[ok]
        n = len(first)
        row = start + np.arange(n)
        for site, sign in ((first, -1), (second, 1)):
            for comp, direction in ((0, nx[k]), (1, ny[k])):
                rows.append(row)
                cols.append(2 * site + comp)
                vals.append(np.full(n, sign * direction))
        middle = px[si[ok], sj[ok]] + nx[k] / 2
        crosses = (sj[ok] - m == 0) & (dj == 1) & (middle > 0)
        offsets.append(np.where(crosses, nx[k], 0.0))
        start += n
    bonds = coo_matrix((np.concatenate(vals),
                        (np.concatenate(rows), np.concatenate(cols))),
                       shape=(start, 2 * count)).tocsc()
    slip = np.concatenate(offsets)
    # remove the three rigid motions of the free disc
    p, q = index[m, m], index[m + int(radius / 2), m]
    keep = np.setdiff1d(np.arange(2 * count), [2 * p, 2 * p + 1, 2 * q + 1])
    bonds = bonds[:, keep]
    move = spsolve((bonds.T @ bonds).tocsc(), -(bonds.T @ slip),
                   permc_spec="MMD_AT_PLUS_A")
    stretch = bonds @ move + slip
    return 0.5 * stretch @ stretch, np.sqrt(count * cell / pi)


lattice = [lattice_energy(R) for R in (20, 40, 80)]
E0_lattice = Y_lattice / (8 * pi)
slopes = [(lattice[k + 1][0] - lattice[k][0])
          / np.log(lattice[k + 1][1] / lattice[k][1]) for k in (0, 1)]
# a rough rim of one spacing on a disc of 40 spacings allows a few per cent
assert abs(slopes[1] / E0_lattice - 1) < 0.03
core_lattice = lattice[2][1] * np.exp(-1 - lattice[2][0] / E0_lattice)

# ---------- buckling of a free disc under the dislocation stress ----------
nu_ex = 0.25


def buckling(size):
    """Critical Y b R/kappa, uniform-compression spectrum, tilt coupling.

    Deflections r^2 P_k(2r-1) cos(m t) and sin(m t) on the unit disc, with
    k < size and m <= size; rigid motions are left out.
    """
    g_r, w_r = leg.leggauss(40)
    rad = (g_r + 1) / 2
    th = 2 * pi * (np.arange(72) + 0.5) / 72
    eye = np.eye(size)
    P0, P1, P2 = [leg.legval(g_r, leg.legder(eye, k, axis=0)) for k in range(3)]
    f0 = rad**2 * P0
    f1 = 2 * rad * P0 + 2 * rad**2 * P1
    f2 = 2 * P0 + 8 * rad * P1 + 4 * rad**2 * P2
    m = np.arange(size + 1)[:, None]
    cosines, sines = np.cos(m * th), np.sin(m * th)
    e0 = np.vstack([cosines, sines[1:]])
    e1 = np.vstack([-m * sines, (m * cosines)[1:]])
    e2 = np.vstack([-m**2 * cosines, (-m**2 * sines)[1:]])

    def product(f, e):
        full = f[:, None, :, None] * e[None, :, None, :]
        return full.reshape(len(f) * len(e), -1)

    slope_r, slope_t = product(f1, e0), product(f0 / rad, e1)
    h_rr = product(f2, e0)
    h_tt = product(f1 / rad, e0) + product(f0 / rad**2, e2)
    h_rt = product(f1 / rad - f0 / rad**2, e1)
    W = np.outer(w_r / 2 * rad, np.full(72, 2 * pi / 72)).ravel()
    lap = h_rr + h_tt
    cross = (h_rr * W) @ h_tt.T
    K = (lap * W) @ lap.T - (1 - nu_ex) * (cross + cross.T
                                           - 2 * (h_rt * W) @ h_rt.T)
    # traction-free dislocation stress in units of Y b/(4 pi R)
    s_rr = np.outer(-1 / rad + rad, np.sin(th)).ravel()
    s_tt = np.outer(-1 / rad + 3 * rad, np.sin(th)).ravel()
    s_rt = np.outer(1 / rad - rad, np.cos(th)).ravel()
    mixed = (slope_r * (W * s_rt)) @ slope_t.T
    G = ((slope_r * (W * s_rr)) @ slope_r.T
         + (slope_t * (W * s_tt)) @ slope_t.T + mixed + mixed.T)
    c, s = np.tile(np.cos(th), len(rad)), np.tile(np.sin(th), len(rad))
    tilt = max(np.max(np.abs(slope_r @ (W * (s_rr * n_r + s_rt * n_t))
                             + slope_t @ (W * (s_rt * n_r + s_tt * n_t))))
               for n_r, n_t in ((c, -s), (s, c)))
    K = (K + K.T) / 2
    G = (G + G.T) / 2
    critical = 4 * pi / eigh(-G, K, eigvals_only=True)[-1]
    uniform = (slope_r * W) @ slope_r.T + (slope_t * W) @ slope_t.T
    spectrum = 1 / eigh((uniform + uniform.T) / 2, K, eigvals_only=True)
    return critical, spectrum, tilt


gamma_low, _, _ = buckling(10)
gamma_c, spectrum, tilt = buckling(16)
assert tilt < 1e-8                       # rigid tilts cost and gain nothing
root = brentq(lambda s: s * j0(s) - (1 - nu_ex) * j1(s), 1.0, 2.4)
assert np.min(np.abs(spectrum - root**2)) < 1e-5
assert gamma_c <= gamma_low * (1 + 1e-8)     # a larger basis lowers the bound
assert abs(gamma_low / gamma_c - 1) < 0.02   # converged in the basis

# ---------- worked example: supported monolayer channel ----------
Y_SI, b, a, R = 120.0, 0.32, 0.32, 100.0      # N/m, nm, nm, nm
kappa, k_s, T = 10.0, 300.0, 300.0            # eV, eV/nm^4, K
to_eV = 1e-18 / const.e                       # N/m to eV/nm^2
Y = Y_SI * to_eV
kT = const.k * T / const.e
E0 = Y * b**2 / (8 * pi)
E = E0 * np.log(R / a)
E_free = E0 * (np.log(R / a) - (R**2 - a**2) / (R**2 + a**2))
D = Y * b / (4 * pi)

angles = np.linspace(0, 2 * pi, 3601)
g = grad_f(np.cos(angles), np.sin(angles), nu_ex)   # at r = b
mean, diff, shear = (g[0] + g[3]) / 2, (g[0] - g[3]) / 2, (g[1] + g[2]) / 2
strain_a = np.max(np.abs(mean) + np.hypot(diff, shear)) * b / a
assert np.isclose(strain_a, np.sqrt(2 * (1 + nu_ex**2)) * b / (4 * pi * a),
                  rtol=1e-5)
r_percent = a * strain_a / 0.01
softening = 3.0      # rough: stress = Y strain (1 - softening * strain)
E_nonlinear = E0 * softening**2 * strain_a**2 / 2

s = stress_f(np.cos(angles), np.sin(angles))
peak = np.max(-(s[0] + s[1]) / 2 + np.hypot((s[0] - s[1]) / 2, s[2])) * 4 * pi
assert np.isclose(peak, np.sqrt(2), rtol=1e-5)
R_buckle = gamma_c * kappa / (Y * b)
stress_hold = 2 * np.sqrt(kappa * k_s)
r_unstable = peak * D / stress_hold
assert r_unstable < a and R_buckle < R   # support needed; a linear spring holds small deflections

ripple = quad(lambda q: q**5 / (kappa * q**4 + k_s)**2, 0, np.inf)[0]
Y_loss = Y * kT / 2 * (3 / 8) / (2 * pi) * ripple

print("TESTS (Y = b = 1, a = 0.7, R = 9)")
print(f"Burgers vector from loop integral: {burgers[0]:.6f}, {abs(burgers[1]):.6f}")
for nu_t, value in zip((-0.3, 0.25, 0.6), annulus_energies):
    print(f"annulus energy by quadrature, nu = {nu_t:5.2f}: {value:.8f}")
print(f"annulus energy by formula: {formula:.8f}")
print(f"work on the cut: {cut_work:.8f}")
print(f"free-rim energy by quadrature: {free_energy:.8f}")
print(f"free-rim energy by formula: {(span - ratio_free) / (8 * pi):.8f}")
print("SPRING LATTICE (spring constant = spacing = b = 1)")
print(f"Young modulus: {Y_lattice:.5f}, Poisson ratio: {nu_lattice:.4f}")
for nominal, (energy, r_eff) in zip((20, 40, 80), lattice):
    print(f"disc {nominal}: equal-area radius {r_eff:.3f}, energy {energy:.5f}")
print(f"slope dE/dlnR, 20 to 40: {slopes[0]:.5f}")
print(f"slope dE/dlnR, 40 to 80: {slopes[1]:.5f}")
print(f"predicted slope Y b^2/(8 pi): {E0_lattice:.5f}")
print(f"effective core radius: {core_lattice:.4f} spacings")
print("WORKED EXAMPLE")
print(f"Young modulus Y: {Y_SI:.0f} N/m; Poisson ratio: {nu_ex}")
print(f"1 N/m = {to_eV:.4f} eV/nm^2")
print(f"b = {b} nm, a = {a} nm, R = {R:.0f} nm, T = {T:.0f} K")
print(f"prefactor E0: {E0:.3f} eV; ln(R/a): {np.log(R / a):.4f}")
print(f"elastic energy E: {E:.2f} eV")
print(f"with free rims: {E_free:.2f} eV")
for size in (10.0, 1000.0):
    print(f"elastic energy at R = {size:.0f} nm: {E0 * np.log(size / a):.2f} eV")
print(f"energy drop if a is doubled: {E0 * np.log(2):.2f} eV")
print("NEGLECTED EFFECTS")
print(f"largest linear strain at r = a: {100 * strain_a:.1f} %")
print(f"radius where it falls to 1 %: {r_percent:.2f} nm")
print(f"rough softening coefficient (input): {softening:.0f}")
print(f"nonlinear energy, order of magnitude: {E_nonlinear:.2f} eV")
print(f"bending rigidity: {kappa:.0f} eV; support stiffness: {k_s:.0f} eV/nm^4")
print(f"critical Y b R/kappa, basis 10: {gamma_low:.2f}, basis 16: {gamma_c:.2f}")
print(f"uniform-compression check N R^2/kappa (Bessel): {root**2:.5f}")
print(f"buckling radius of the free-standing disc: {R_buckle:.2f} nm")
print(f"compression held by the support: {stress_hold / to_eV:.1f} N/m")
print(f"radius inside which peak compression exceeds this: {r_unstable:.3f} nm")
print(f"k_B T: {kT:.5f} eV; E/(k_B T): {E / kT:.0f}")
print(f"loss of Y by thermal ripples on the support: {100 * Y_loss:.3f} %")
print("ALL CHECKS PASSED")
```

Output:

```
TESTS (Y = b = 1, a = 0.7, R = 9)
Burgers vector from loop integral: 1.000000, 0.000000
annulus energy by quadrature, nu = -0.30: 0.10161643
annulus energy by quadrature, nu =  0.25: 0.10161643
annulus energy by quadrature, nu =  0.60: 0.10161643
annulus energy by formula: 0.10161643
work on the cut: 0.10161643
free-rim energy by quadrature: 0.06230620
free-rim energy by formula: 0.06230620
SPRING LATTICE (spring constant = spacing = b = 1)
Young modulus: 1.15470, Poisson ratio: 0.3333
disc 20: equal-area radius 19.986, energy 0.16809
disc 40: equal-area radius 39.986, energy 0.20024
disc 80: equal-area radius 79.992, energy 0.23222
slope dE/dlnR, 20 to 40: 0.04636
slope dE/dlnR, 40 to 80: 0.04612
predicted slope Y b^2/(8 pi): 0.04594
effective core radius: 0.1878 spacings
WORKED EXAMPLE
Young modulus Y: 120 N/m; Poisson ratio: 0.25
1 N/m = 6.2415 eV/nm^2
b = 0.32 nm, a = 0.32 nm, R = 100 nm, T = 300 K
prefactor E0: 3.052 eV; ln(R/a): 5.7446
elastic energy E: 17.53 eV
with free rims: 14.48 eV
elastic energy at R = 10 nm: 10.50 eV
elastic energy at R = 1000 nm: 24.56 eV
energy drop if a is doubled: 2.12 eV
NEGLECTED EFFECTS
largest linear strain at r = a: 11.6 %
radius where it falls to 1 %: 3.71 nm
rough softening coefficient (input): 3
nonlinear energy, order of magnitude: 0.18 eV
bending rigidity: 10 eV; support stiffness: 300 eV/nm^4
critical Y b R/kappa, basis 10: 124.82, basis 16: 124.82
uniform-compression check N R^2/kappa (Bessel): 4.06898
buckling radius of the free-standing disc: 5.21 nm
compression held by the support: 17.6 N/m
radius inside which peak compression exceeds this: 0.246 nm
k_B T: 0.02585 eV; E/(k_B T): 678
loss of Y by thermal ripples on the support: 0.041 %
ALL CHECKS PASSED
```
